# Electron counting and dangling-bond filling on GaAs(001) beta2(2x4): test program

```python
"""Electron counting on GaAs(001) beta2(2x4).
Result under test: the valence electrons fill every bond and every As dangling
bond and leave the Ga dangling bonds empty, with a gap between the two sets.
Surplus per (2x4) cell: S = (3 G - 3 A + 2 D)/4, where A, G = numbers of As and
Ga dangling bonds and D = number of As-As bonds; beta2 must give S = 0.
The slab has two equivalent faces and a (4x4) cell, i.e. four (2x4) surface cells.
Lengths in nm, energies in eV (zero = bulk valence-band top of the model).
In-plane site coordinates are integers in units of a/(2 sqrt 2), period 8.
"""
import numpy as np
from itertools import combinations
from scipy.optimize import least_squares
from scipy.integrate import quad
from scipy import constants as const

A_LAT = 0.565                        # rough lattice constant of GaAs
U = A_LAT / (2 * np.sqrt(2))         # in-plane unit
H_LAYER = A_LAT / 4                  # layer spacing
D0 = np.sqrt(3) * A_LAT / 4          # bulk bond length
OFFSET = [(0, 0), (1, 0), (1, 1), (0, 1)]
CELLS = 4                            # (2x4) surface cells per slab cell

# Rounded nearest-neighbour sp3s* parameters for GaAs
E_AS = np.array([-8.34, 1.04, 1.04, 1.04, 8.59])     # s, px, py, pz, s*
E_GA = np.array([-2.66, 3.67, 3.67, 3.67, 6.74])
V_SS, V_XX, V_XY = -6.45, 1.95, 5.08
SS = V_SS / 4
PP_SIGMA, PP_PI = (V_XX + 2 * V_XY) / 4, (V_XX - V_XY) / 4
C = np.sqrt(3) / 4
# key: (s-type orbital is on As, p orbital is on As)
SP = {(True, False): 4.48 * C, (False, True): 5.78 * C,
      (True, True): (4.48 + 5.78) / 2 * C}
XP = {(True, False): 4.84 * C, (False, True): 4.81 * C,
      (True, True): (4.84 + 4.81) / 2 * C}


def build_slab(layers, as_rows, ga_rows):
    """Atoms and bonds of a slab whose two faces keep the given rows."""
    last = layers - 1
    index, pos, is_as = {}, [], []
    for lay in range(layers):
        ox, oy = OFFSET[lay % 4]
        depth = min(lay, last - lay)
        for i in range(0, 8, 2):
            for j in range(0, 8, 2):
                x, y = ox + i, oy + j
                row = x if lay < layers / 2 else y
                if depth == 0 and row not in as_rows:
                    continue
                if depth == 1 and row not in ga_rows:
                    continue
                index[(lay, x, y)] = len(pos)
                pos.append([x * U, y * U, -lay * H_LAYER])
                is_as.append(lay % 2 == 0)
    pos = np.array(pos)
    bonds = []                       # atom i, atom j, cell shift of j
    for (lay, x, y), i in index.items():
        for step in (-1, 1):
            nx, ny = (x + step, y) if lay % 2 == 0 else (x, y + step)
            key = (lay + 1, nx % 8, ny % 8)
            if key in index:
                bonds.append((i, index[key], nx // 8, ny // 8))
    move = (2 * U - D0) / 2
    sink = H_LAYER - np.sqrt(D0**2 - U**2 - move**2)
    pairs = [(0, r, s) for r in as_rows for s in (0, 4)]
    pairs += [(2, r, s) for r in (1, 3, 5, 7) if r not in ga_rows for s in (1, 5)]
    for depth, r, s in pairs:
        for top in (True, False):
            if top:
                i, j = index[(depth, r, s)], index[(depth, r, s + 2)]
            else:
                i, j = index[(last - depth, s, r)], index[(last - depth, s + 2, r)]
            axis = 1 if top else 0
            pos[i, axis] += move
            pos[j, axis] -= move
            pos[[i, j], 2] += -sink if top else sink
            bonds.append((i, j, 0, 0))
    bonds = np.array(bonds)
    is_as = np.array(is_as)
    coord = np.bincount(bonds[:, :2].ravel(), minlength=len(pos))
    return dict(pos=pos, is_as=is_as, bonds=bonds, coord=coord)


def bond_vectors(slab, pos):
    b = slab["bonds"]
    vec = pos[b[:, 1]] - pos[b[:, 0]]
    vec[:, :2] += b[:, 2:] * 8 * U
    return vec


def count(slab):
    """Network counts per (2x4) cell, and surplus from whole-slab integers."""
    is_as, b, missing = slab["is_as"], slab["bonds"], 4 - slab["coord"]
    a_db, g_db = missing[is_as].sum(), missing[~is_as].sum()
    dimers = np.sum(is_as[b[:, 0]] & is_as[b[:, 1]])
    electrons = 5 * is_as.sum() + 3 * (~is_as).sum()
    needed = 2 * len(b) + 2 * a_db
    return (a_db / CELLS, g_db / CELLS, dimers / CELLS,
            int(electrons), int(needed), (electrons - needed) / CELLS)


def atom_bonds(slab):
    """For each atom: its bonds as (bond number, sign pointing outward)."""
    out = [[] for _ in slab["pos"]]
    for n, (i, j, _, _) in enumerate(slab["bonds"]):
        out[i].append((n, 1))
        out[j].append((n, -1))
    return out


def relax(slab):
    """Spring model: bulk bond length; angles 109.5 (4 bonds), 120 (Ga), 100 (As)."""
    rows = []
    for atom, lst in enumerate(atom_bonds(slab)):
        if slab["coord"][atom] == 4:
            target = -1 / 3
        else:
            target = np.cos(np.radians(100)) if slab["is_as"][atom] else -0.5
        for (p, sp), (q, sq) in combinations(lst, 2):
            rows.append((p, q, sp * sq, target))
    rows = np.array(rows)
    p, q = rows[:, 0].astype(int), rows[:, 1].astype(int)
    start = slab["pos"].ravel()

    def residual(flat):
        vec = bond_vectors(slab, flat.reshape(-1, 3))
        dist = np.sqrt((vec**2).sum(axis=1))
        unit = vec / dist[:, None]
        cosine = rows[:, 2] * (unit[p] * unit[q]).sum(axis=1)
        return np.concatenate([3 * (dist / D0 - 1), cosine - rows[:, 3],
                               0.05 * (flat - start) / D0])
    fit = least_squares(residual, start, max_nfev=25)
    assert fit.cost < 0.5 * np.sum(residual(start)**2)
    new = dict(slab)
    new["pos"] = fit.x.reshape(-1, 3)
    return new


def pair_block(as_i, as_j, vec):
    """Slater-Koster block between atoms i and j, scaled as 1/length^2."""
    dist = np.linalg.norm(vec)
    n = vec / dist
    block = np.zeros((5, 5))
    block[0, 0] = SS
    block[0, 1:4] = n * SP[(as_i, as_j)]
    block[1:4, 0] = -n * SP[(as_j, as_i)]
    block[4, 1:4] = n * XP[(as_i, as_j)]
    block[1:4, 4] = -n * XP[(as_j, as_i)]
    block[1:4, 1:4] = np.outer(n, n) * (PP_SIGMA - PP_PI) + PP_PI * np.eye(3)
    return block * (D0 / dist)**2


def hamiltonian(slab, k, shift=None):
    is_as, size = slab["is_as"], len(slab["pos"])
    ham = np.zeros((5 * size, 5 * size), complex)
    for (i, j, sx, sy), vec in zip(slab["bonds"], bond_vectors(slab, slab["pos"])):
        block = pair_block(bool(is_as[i]), bool(is_as[j]), vec)
        block = block * np.exp(2j * np.pi * (k[0] * sx + k[1] * sy))
        ham[5*i:5*i+5, 5*j:5*j+5] += block
        ham[5*j:5*j+5, 5*i:5*i+5] += block.conj().T
    onsite = np.where(is_as[:, None], E_AS, E_GA)
    if shift is not None:
        onsite = onsite + shift[:, None]
    ham[np.diag_indices(5 * size)] += onsite.ravel()
    return ham


def edges(levels, filled):
    return (max(e[filled - 1] for e in levels), min(e[filled] for e in levels))


def dangling_hybrids(slab):
    """Hybrid of each threefold atom, orthogonal to its three back-bond hybrids."""
    vec = bond_vectors(slab, slab["pos"])
    vec = vec / np.linalg.norm(vec, axis=1)[:, None]
    hybrids, angle_sum = {}, {}
    for atom, lst in enumerate(atom_bonds(slab)):
        if slab["coord"][atom] != 3:
            continue
        b = np.array([s * vec[n] for n, s in lst])
        cosines = [b[0] @ b[1], b[0] @ b[2], b[1] @ b[2]]
        normal = np.cross(b[1] - b[0], b[2] - b[0])
        normal /= np.linalg.norm(normal)
        if normal @ b.sum(axis=0) > 0:
            normal = -normal
        lam = np.sqrt(1 / max(-np.mean(cosines), 0.01))
        mu = 1 / (lam * max(-(normal @ b[0]), 1e-6))
        hybrids[atom] = np.concatenate([[1.0], mu * normal]) / np.sqrt(1 + mu**2)
        angle_sum[atom] = np.degrees(np.arccos(cosines)).sum()
    return hybrids, angle_sum


# ---- Counting: surplus formula against whole-slab integers -------------------
ALL_GA = (1, 3, 5, 7)
structures = {"beta2": ((2, 4), (1, 3, 5)), "beta1": ((2, 4, 6), ALL_GA),
              "full As dimer layer": ((0, 2, 4, 6), ALL_GA),
              "one dimer on full Ga": ((2,), ALL_GA)}
print("Counts per (2x4) cell: As DB, Ga DB, As-As bonds, surplus electrons")
for name, (as_rows, ga_rows) in structures.items():
    for layers in (9, 13):
        a_db, g_db, dim, n_el, need, surplus = count(build_slab(layers, as_rows, ga_rows))
        assert abs(surplus - (3 * g_db - 3 * a_db + 2 * dim) / 4) < 1e-12
    print(f"  {name}: {a_db:.0f}, {g_db:.0f}, {dim:.0f}, {surplus:+.0f}")

ideal = build_slab(9, *structures["beta2"])
a_db, g_db, dim, n_el, need, surplus = count(ideal)
assert (a_db, g_db, dim, surplus) == (6, 4, 3, 0) and n_el == need
assert ideal["coord"].min() == 3 and ideal["coord"].max() == 4
print(f"beta2 share of Ga DBs: {0.75*g_db:.2f} electrons")
print(f"beta2 share of As DBs: {1.25*a_db:.2f} electrons")
print(f"beta2 share of As-As bonds: {2.5*dim:.2f} electrons")
print(f"beta2 needed, As DBs + As-As bonds: {2*a_db:.0f} + {2*dim:.0f} electrons")
print(f"Nine-layer slab: {ideal['is_as'].sum()} As, {(~ideal['is_as']).sum()} Ga, "
      f"{len(ideal['bonds'])} bonds")
print(f"Slab electrons: {n_el}; needed for bonds and As DBs: {need}")

# ---- Bulk reference ----------------------------------------------------------
bulk = np.diag(np.concatenate([E_AS, E_GA]))
for v in ((U, 0, -H_LAYER), (-U, 0, -H_LAYER), (0, U, H_LAYER), (0, -U, H_LAYER)):
    blk = pair_block(True, False, np.array(v))
    bulk[:5, 5:] += blk
    bulk[5:, :5] += blk.T
bulk_levels = np.linalg.eigvalsh(bulk)
vbm, bulk_gap = bulk_levels[3], bulk_levels[4] - bulk_levels[3]
assert 1.4 < bulk_gap < 1.7
print(f"Lattice constant (rough input): {A_LAT:.3f} nm; bond length {D0:.4f} nm")
print(f"Free sp3 hybrid level, As: {(E_AS[0]+3*E_AS[1])/4 - vbm:.2f} eV")
print(f"Free sp3 hybrid level, Ga: {(E_GA[0]+3*E_GA[1])/4 - vbm:.2f} eV")
print(f"Bulk gap of the model at zone centre: {bulk_gap:.2f} eV")

# ---- Bands of the relaxed beta2 slab ----------------------------------------
slab = relax(ideal)
hybrids, angle_sum = dangling_hybrids(slab)
_, angle_ideal = dangling_hybrids(ideal)
as_db = [i for i in hybrids if slab["is_as"][i]]
ga_db = [i for i in hybrids if not slab["is_as"][i]]
K_POINTS = [(0, 0), (0.5, 0), (0.5, 0.5), (0.25, 0.25)]
filled = n_el // 2
levels, occupation, top_states, low_states = [], {i: 0.0 for i in hybrids}, [], []
for k in K_POINTS:
    energy, state = np.linalg.eigh(hamiltonian(slab, k))
    levels.append(energy)
    weight = {i: np.abs(h @ state[5*i:5*i+4])**2 for i, h in hybrids.items()}
    for i in hybrids:
        occupation[i] += 2 * weight[i][:filled].sum() / len(K_POINTS)
    top_states.append((energy[filled-1], sum(weight[i][filled-1] for i in as_db),
                       sum(weight[i][filled-1] for i in ga_db)))
    low_states.append((energy[filled], sum(weight[i][filled] for i in as_db),
                       sum(weight[i][filled] for i in ga_db)))
top, low = edges(levels, filled)
gap = low - top
KT = const.k * 300 / const.e
assert gap > 10 * KT
as_occ = [occupation[i] for i in as_db]
ga_occ = [occupation[i] for i in ga_db]
assert min(as_occ) > 1.5 and max(ga_occ) < 0.5
print(f"Angle sum at threefold Ga: {np.mean([angle_ideal[i] for i in ga_db]):.1f} deg "
      f"before, {np.mean([angle_sum[i] for i in ga_db]):.1f} deg after relaxation")
print(f"Highest filled level: {top-vbm:.2f} eV; lowest empty: {low-vbm:.2f} eV")
print(f"Slab gap, relaxed: {gap:.2f} eV ({len(K_POINTS)} wavevectors)")
print(f"Population of As dangling hybrids: {min(as_occ):.2f} to {max(as_occ):.2f} electrons")
print(f"Population of Ga dangling hybrids: {min(ga_occ):.2f} to {max(ga_occ):.2f} electrons")
t, l = max(top_states), min(low_states)
print(f"Highest filled state, weight on As DBs {t[1]:.2f}, on Ga DBs {t[2]:.2f}")
print(f"Lowest empty state, weight on As DBs {l[1]:.2f}, on Ga DBs {l[2]:.2f}")

# ---- Contrast: complete As dimer layer, which fails the count ----------------
full = build_slab(9, *structures["full As dimer layer"])
_, _, _, n_full, need_full, _ = count(full)
full_levels = [np.linalg.eigvalsh(hamiltonian(full, k)) for k in K_POINTS[:3]]
t_act, l_act = edges(full_levels, n_full // 2)
t_need, l_need = edges(full_levels, need_full // 2)
assert l_act - t_act < 0.1 and l_need - t_need > 0.3
print(f"Full dimer layer: {n_full} electrons present, {need_full} needed")
print(f"  level spacing at actual filling: {l_act-t_act:.3f} eV (<= 0: overlap)")
print(f"  gap at the filling it would need: {l_need-t_need:.2f} eV")

# ---- Size of neglected effects -----------------------------------------------
ideal_levels = [np.linalg.eigvalsh(hamiltonian(ideal, k)) for k in K_POINTS[:3]]
t_id, l_id = edges(ideal_levels, filled)
thick = build_slab(13, *structures["beta2"])
thick_levels = np.linalg.eigvalsh(hamiltonian(thick, (0, 0)))
f13 = count(thick)[3] // 2
SHIFT = 0.3
shift = np.where(slab["coord"] == 3, np.where(slab["is_as"], SHIFT, -SHIFT), 0.0)
t_sh, l_sh = edges([np.linalg.eigvalsh(hamiltonian(slab, k, shift))
                    for k in K_POINTS[:3]], filled)
print(f"Gap with dimers but no further relaxation: {l_id-t_id:.2f} eV")
print(f"Same at zone centre, 9 layers: {ideal_levels[0][filled]-ideal_levels[0][filled-1]:.2f} eV; "
      f"13 layers: {thick_levels[f13]-thick_levels[f13-1]:.2f} eV")
print(f"Relaxed gap, threefold As raised and Ga lowered by {SHIFT} eV: {l_sh-t_sh:.2f} eV")
print(f"Thermal factor exp(-gap/2kT) at 300 K: {np.exp(-gap/(2*KT)):.1e}")

# ---- Defect density that would pin the Fermi level ---------------------------
DOPING, BENDING, EPS_R = 1e24, 0.7, 13.0             # m^-3, V, rough permittivity
eps = EPS_R * const.epsilon_0
sheet = np.sqrt(2 * eps * DOPING * BENDING / const.e)
integral = quad(lambda phi: 1 - np.exp(-phi / KT), 0, BENDING)[0]
sheet_mobile = np.sqrt(2 * eps * DOPING * integral / const.e)
assert abs(sheet_mobile / sheet - 1) < 0.05           # mobile tail is of order kT/bending
cell_density = 1 / (32 * U**2 * 1e-18)
print(f"Doping {DOPING*1e-6:.0e} cm^-3, band bending {BENDING} eV, permittivity {EPS_R:.0f}")
print(f"Depletion charge: {sheet*1e-4:.2e} e/cm2; with mobile electrons {sheet_mobile*1e-4:.2e} e/cm2")
print(f"Density of (2x4) cells: {cell_density*1e-4:.2e} cm^-2")
print(f"Cells needing one acceptor defect: {100*sheet/cell_density:.1f} percent")
print("done: every assertion held")
```

It prints:

```
Counts per (2x4) cell: As DB, Ga DB, As-As bonds, surplus electrons
  beta2: 6, 4, 3, +0
  beta1: 6, 4, 3, +0
  full As dimer layer: 8, 0, 4, -4
  one dimer on full Ga: 2, 12, 1, +8
beta2 share of Ga DBs: 3.00 electrons
beta2 share of As DBs: 7.50 electrons
beta2 share of As-As bonds: 7.50 electrons
beta2 needed, As DBs + As-As bonds: 12 + 6 electrons
Nine-layer slab: 64 As, 56 Ga, 220 bonds
Slab electrons: 488; needed for bonds and As DBs: 488
Lattice constant (rough input): 0.565 nm; bond length 0.2447 nm
Free sp3 hybrid level, As: -1.31 eV
Free sp3 hybrid level, Ga: 2.08 eV
Bulk gap of the model at zone centre: 1.54 eV
Angle sum at threefold Ga: 323.1 deg before, 340.5 deg after relaxation
Highest filled level: -0.24 eV; lowest empty: 1.38 eV
Slab gap, relaxed: 1.62 eV (4 wavevectors)
Population of As dangling hybrids: 1.73 to 1.78 electrons
Population of Ga dangling hybrids: 0.16 to 0.17 electrons
Highest filled state, weight on As DBs 0.33, on Ga DBs 0.00
Lowest empty state, weight on As DBs 0.00, on Ga DBs 0.22
Full dimer layer: 592 electrons present, 608 needed
  level spacing at actual filling: -0.028 eV (<= 0: overlap)
  gap at the filling it would need: 1.26 eV
Gap with dimers but no further relaxation: 0.85 eV
Same at zone centre, 9 layers: 0.87 eV; 13 layers: 0.93 eV
Relaxed gap, threefold As raised and Ga lowered by 0.3 eV: 1.34 eV
Thermal factor exp(-gap/2kT) at 300 K: 2.6e-14
Doping 1e+18 cm^-3, band bending 0.7 eV, permittivity 13
Depletion charge: 3.17e+12 e/cm2; with mobile electrons 3.11e+12 e/cm2
Density of (2x4) cells: 7.83e+13 cm^-2
Cells needing one acceptor defect: 4.0 percent
done: every assertion held
```
